# Vacuum degassing time of a steel sheet losing hydrogen through both faces: a numerical check

```python
"""
Hydrogen loss from a sheet degassing through both faces.
Result under test: the time for the mean hydrogen content to fall to a
fraction R is t = L^2/(pi^2 D) * ln(8/(pi^2 R)), for small R.
L: thickness, D: diffusivity, c0: uniform initial concentration.
Assumed: zero concentration at both faces, constant D, no traps, no edges.
The program also sizes slow surface recombination, furnace hydrogen,
temperature error, traps and edge losses for the same sheet.
Units are SI, except eV for energies and Torr for furnace pressures and
gas load; concentrations count hydrogen atoms.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import expm_multiply

HOUR = const.hour
K_EV = const.k / const.e

# Sheet and target
L = 2e-3
D = 1e-10
R = 1e-3
# c0, D0 and E_diff: rough typical values for austenitic stainless steel.
# The other values are illustrative. Typical solubility near 714 K is about
# 0.10 in moles of H atoms (0.05 in moles of H2); using 0.10 would make
# the limiting furnace pressure four times lower.
c0 = 2e25
D0 = 9e-7
E_diff = 0.56
solubility = 0.05            # mol of H atoms / (m^3 Pa^0.5)
p_furnace = 1e-5             # Torr
side = 0.3
trap_ratio = 1e-3            # trap sites per lattice site
E_bind = 0.20
site_density = 8.5e28        # lattice sites per m^3


def remaining_series(s, terms=3000):
    """Mean remaining fraction at s = D t / thickness^2."""
    n = 2 * np.arange(terms) + 1
    return 8 / np.pi**2 * np.sum(np.exp(-(n * np.pi)**2 * s) / n**2)


tau = L**2 / (np.pi**2 * D)
t_goal = tau * np.log(8 / (np.pi**2 * R))


# Independent finite-volume model of the sheet
def finite_volume_modes(cells, both_faces=True):
    h = L / cells
    diagonal = np.full(cells, 2.0)
    diagonal[0] = 3.0
    diagonal[-1] = 3.0 if both_faces else 1.0
    return eigh_tridiagonal(diagonal * D / h**2,
                            np.full(cells - 1, -D / h**2))


def profile(modes, t):
    rates, vectors = modes
    return vectors @ (np.exp(-rates * t) * vectors.sum(axis=0))


cells = 400
two_face = finite_volume_modes(cells)
one_face = finite_volume_modes(cells, both_faces=False)
t_numeric = brentq(lambda t: profile(two_face, t).mean() - R,
                   HOUR, 20 * HOUR)
t_one_face = brentq(lambda t: profile(one_face, t).mean() - R,
                    HOUR, 80 * HOUR)
assert abs(t_numeric / t_goal - 1) < 1e-4
assert abs(t_one_face / (4 * t_goal) - 1) < 1e-4
assert abs(t_goal / HOUR - 7.5) < 0.05

for n in range(1, 7):
    integral = quad(lambda z: 2 * np.sin(n * np.pi * z), 0, 1)[0]
    expected = 4 / (n * np.pi) if n % 2 else 0.0
    assert abs(integral - expected) < 1e-10

table_hours = [0.5, 1.0, 2.0, 4.0, 6.0, 7.5]
for hours in table_hours:
    t = hours * HOUR
    assert abs(profile(two_face, t).mean()
               / remaining_series(D * t / L**2) - 1) < 5e-4

final_profile = profile(two_face, t_goal)
midplane = 4 / np.pi * np.exp(-t_goal / tau)
flux_final = 4 * D * c0 / L * np.exp(-t_goal / tau)
flux_numeric = D * c0 * final_profile[0] / (L / cells / 2)
assert abs(final_profile[cells // 2] / midplane - 1) < 1e-3
assert abs(flux_numeric / flux_final - 1) < 1e-3
third_mode_ratio = np.exp(-8 * t_goal / tau) / 9
assert third_mode_ratio < 1e-15


# Surface recombination: nonlinear boundary condition on a half sheet
def surface_limited_time(omega, target, f_eq=0.0, n=120):
    """Time in units (L/2)^2/D; outward flux is omega*(u_s^2-f_eq^2)."""
    h = 1.0 / n
    g = 2.0 / h

    def rate(_, u):
        drive = max(g * u[-1] + omega * f_eq**2, 0.0)
        u_s = 2 * drive / (g + np.sqrt(g**2 + 4 * omega * drive))
        flux = np.zeros(n + 1)
        flux[1:-1] = (u[:-1] - u[1:]) / h
        flux[-1] = g * (u[-1] - u_s)
        return (flux[:-1] - flux[1:]) / h

    def reached(_, u):
        return u.mean() - target
    reached.terminal = True
    reached.direction = -1
    result = solve_ivp(rate, (0, 1e5), np.ones(n), method="LSODA",
                       events=reached, rtol=1e-7, atol=1e-10,
                       lband=1, uband=1)
    assert result.success and len(result.t_events[0]) == 1
    return result.t_events[0][0]


half_time_unit = (L / 2)**2 / D
t_fast = surface_limited_time(1e11, R) * half_time_unit
assert abs(t_fast / t_goal - 1) < 1e-3
# With a very slow surface, du/ds = -omega*u^2 gives half loss at 1/omega.
assert abs(surface_limited_time(0.01, 0.5) * 0.01 - 1) < 0.01

recombination = [1e-26, 1e-27, 1e-28, 1e-29]
omegas = [K * c0 * (L / 2) / D for K in recombination]
t_recombination = [surface_limited_time(w, R) * half_time_unit
                   for w in omegas]
assert np.all(np.diff([t_goal] + t_recombination) > 0)


# Hydrogen in the furnace
def back_pressure_time(f):
    return tau * np.log(8 * (1 - f) / (np.pi**2 * (R - f)))


f_test = 5e-4
t_test = surface_limited_time(1e11, R, f_test) * half_time_unit
assert abs(t_test / back_pressure_time(f_test) - 1) < 1e-3
f_furnace = (solubility * np.sqrt(p_furnace * const.torr)
             * const.N_A / c0)
t_pressure = back_pressure_time(f_furnace)
p_limit = (R * c0 / (const.N_A * solubility))**2 / const.torr


# Temperature
def diffusivity(T):
    return D0 * np.exp(-E_diff / (K_EV * T))


T = E_diff / (K_EV * np.log(D0 / D))
sensitivity = E_diff / (K_EV * T**2)
slope = (np.log(diffusivity(T + 0.1))
         - np.log(diffusivity(T - 0.1))) / 0.2
assert abs(slope / sensitivity - 1) < 1e-5
t_cold = t_goal * D / diffusivity(T - 20)

# Reversible traps in local equilibrium with lattice sites
boltzmann = np.exp(E_bind / (K_EV * T))
trap_factor = 1 + trap_ratio * boltzmann


def total_per_site(theta):
    odds = theta / (1 - theta) * boltzmann
    return theta + trap_ratio * odds / (1 + odds)


theta0 = c0 / site_density
step = theta0 * 1e-3
capacity = (total_per_site(theta0 + step)
            - total_per_site(theta0 - step)) / (2 * step)
assert abs(capacity / trap_factor - 1) < 1e-3
t_trap = t_goal * trap_factor


# Edges: check the product rule on a 1 by 2 rectangle
def unit_operator(length, n):
    main = np.full(n, -2.0)
    main[[0, -1]] = -3.0
    return diags([np.ones(n - 1), main, np.ones(n - 1)],
                 [-1, 0, 1]) * (n / length)**2


n2 = 40
plane = (kron(unit_operator(1, n2), identity(n2))
         + kron(identity(n2), unit_operator(2, n2))).tocsr()
s2 = 0.05
mean_2d = expm_multiply(plane * s2, np.ones(n2**2)).mean()
product = remaining_series(s2) * remaining_series(s2 / 4)
assert abs(mean_2d / product - 1) < 3e-3
edge_factor = remaining_series(D * t_goal / side**2)
edge_short = 1 - 4 * np.sqrt(D * t_goal / np.pi) / side
assert abs(edge_factor - edge_short) < 1e-4
t_edges = brentq(lambda t: remaining_series(D * t / L**2)
                 * remaining_series(D * t / side**2)**2 - R,
                 HOUR, 20 * HOUR)
assert t_edges < t_goal

# Gas quantity is counted at 300 K; two atoms make one molecule.
torr_litre = const.torr * const.liter
gas_load = flux_final / 2 * const.k * 300 / torr_litre * 1e-4

print(f"Thickness: {L*1e3:.1f} mm")
print(f"Diffusivity: {D:.1e} m^2/s")
print(f"Target remaining fraction: {R:.4f}")
print(f"Slowest decay time tau: {tau:.1f} s")
print(f"Logarithm ln(8/(pi^2 R)): {t_goal/tau:.4f}")
print(f"Degassing time, formula: {t_goal:.0f} s = {t_goal/HOUR:.3f} h")
print(f"Degassing time, finite volume: {t_numeric/HOUR:.3f} h")
print(f"One open face, finite volume: {t_one_face/HOUR:.2f} h")
print(f"n=3 term / n=1 term at target: {third_mode_ratio:.1e}")
print(f"Midplane fraction at target: {midplane:.6f}")
for hours in table_hours:
    s = D * hours * HOUR / L**2
    first = 8 / np.pi**2 * np.exp(-np.pi**2 * s)
    print(f"At {hours:.1f} h: remaining {remaining_series(s):.6f}, "
          f"first term {first:.6f}")
print(f"Initial hydrogen: {c0:.1e} atoms/m^3")
print(f"Final flux per face: {flux_final:.3e} atoms/(m^2 s)")
print(f"Final gas load (300 K): {gas_load:.2e} Torr L/(s cm^2)")
for K, w, t in zip(recombination, omegas, t_recombination):
    print(f"Recombination K={K:.0e} m^4/s: number {w:.1e}, "
          f"time {t/HOUR:.2f} h")
print(f"Solubility: {solubility:.3f} mol/(m^3 Pa^0.5)")
print(f"Furnace hydrogen pressure: {p_furnace:.1e} Torr")
print(f"Equilibrium fraction c_eq/c0: {f_furnace:.2e}")
print(f"Time with furnace hydrogen, fast surface: {t_pressure/HOUR:.3f} h")
print(f"Pressure making target unreachable: {p_limit:.2e} Torr")
print(f"Diffusion prefactor: {D0:.1e} m^2/s")
print(f"Diffusion activation energy: {E_diff:.2f} eV")
print(f"Temperature for chosen D: {T:.1f} K")
print(f"Relative change of D: {100*sensitivity:.2f} percent/K")
print(f"Time if 20 K colder: {t_cold/HOUR:.2f} h")
print(f"Trap sites per lattice site: {trap_ratio:.1e}")
print(f"Trap binding energy: {E_bind:.2f} eV")
print(f"Lattice site density: {site_density:.1e} sites/m^3")
print(f"Trap slowing factor: {trap_factor:.4f}")
print(f"Time with traps: {t_trap/HOUR:.3f} h")
print(f"Sheet side: {side*1e3:.0f} mm")
print(f"Edge factor per pair of edges: {edge_factor:.5f}")
print(f"Time including edges: {t_edges/HOUR:.3f} h")
print("PASS")
```

Printed output:

```
Thickness: 2.0 mm
Diffusivity: 1.0e-10 m^2/s
Target remaining fraction: 0.0010
Slowest decay time tau: 4052.8 s
Logarithm ln(8/(pi^2 R)): 6.6977
Degassing time, formula: 27145 s = 7.540 h
Degassing time, finite volume: 7.540 h
One open face, finite volume: 30.16 h
n=3 term / n=1 term at target: 6.0e-25
Midplane fraction at target: 0.001571
At 0.5 h: remaining 0.521538, first term 0.519884
At 1.0 h: remaining 0.333474, first term 0.333443
At 2.0 h: remaining 0.137168, first term 0.137168
At 4.0 h: remaining 0.023212, first term 0.023212
At 6.0 h: remaining 0.003928, first term 0.003928
At 7.5 h: remaining 0.001036, first term 0.001036
Initial hydrogen: 2.0e+25 atoms/m^3
Final flux per face: 4.935e+15 atoms/(m^2 s)
Final gas load (300 K): 7.67e-09 Torr L/(s cm^2)
Recombination K=1e-26 m^4/s: number 2.0e+06, time 7.61 h
Recombination K=1e-27 m^4/s: number 2.0e+05, time 7.77 h
Recombination K=1e-28 m^4/s: number 2.0e+04, time 8.30 h
Recombination K=1e-29 m^4/s: number 2.0e+03, time 10.51 h
Solubility: 0.050 mol/(m^3 Pa^0.5)
Furnace hydrogen pressure: 1.0e-05 Torr
Equilibrium fraction c_eq/c0: 5.50e-05
Time with furnace hydrogen, fast surface: 7.604 h
Pressure making target unreachable: 3.31e-03 Torr
Diffusion prefactor: 9.0e-07 m^2/s
Diffusion activation energy: 0.56 eV
Temperature for chosen D: 713.7 K
Relative change of D: 1.28 percent/K
Time if 20 K colder: 9.80 h
Trap sites per lattice site: 1.0e-03
Trap binding energy: 0.20 eV
Lattice site density: 8.5e+28 sites/m^3
Trap slowing factor: 1.0258
Time with traps: 7.735 h
Sheet side: 300 mm
Edge factor per pair of edges: 0.98761
Time including edges: 7.512 h
PASS
```
